# Static Lindhard function of a two-dimensional electron gas at zero temperature

Suppose that the density response of a two-dimensional electron gas is taken to be its density of states at every wavelength. For a GaAs quantum well with $3\times10^{11}$ electrons per cm² and a total potential of 10 nm period, screening included, this overestimates the zero-temperature density wave of free electrons by a factor of ten. At a period of 25 nm the same assumption has no error at all within linear response at zero temperature. A correction that grew smoothly from long wavelengths would therefore fail too. What is needed is the response at each wave number, including the point at which the constant value ends.

**The response function.** Hartree atomic units are used in the derivation. The electrons move freely in a plane with energy $\varepsilon(\mathbf k)=k^2/(2m)$, where $m$ is the band mass. Each orbital state has degeneracy $g$, the product of spin and valley degeneracies. At zero temperature the occupation $f(\mathbf k)$ is one for $k<k_F$ and zero outside, with $k_F>0$. The density, the Fermi energy and the density of states per area are

$$n=g\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{gk_F^2}{4\pi},\qquad E_F=\frac{k_F^2}{2m},\qquad N_0=\frac{dn}{dE_F}=\frac{gm}{2\pi}.$$

Since $N_0$ does not depend on energy, $n=N_0E_F$.

Let each electron feel a weak static potential energy $V(\mathbf r)=V_0\cos(\mathbf q\cdot\mathbf r)$ with $q>0$. This is the total potential, including any field produced by the displaced electrons themselves. In equilibrium the one-particle density matrix $\rho$ commutes with the Hamiltonian. To first order in $V_0$,

$$[H_0,\delta\rho]+[V,\rho_0]=0 .$$

The cosine connects $\mathbf k$ to $\mathbf k+\mathbf q$ with matrix element $V_0/2$. Taking that element of the equation gives

$$[\varepsilon(\mathbf k+\mathbf q)-\varepsilon(\mathbf k)]\,\delta\rho_{\mathbf k+\mathbf q,\mathbf k}+\frac{V_0}{2}[f(\mathbf k)-f(\mathbf k+\mathbf q)]=0 .$$

Each such element contributes a wave $e^{i\mathbf q\cdot\mathbf r}$ to the density. The elements joining $\mathbf k$ to $\mathbf k-\mathbf q$ give $e^{-i\mathbf q\cdot\mathbf r}$ with the same total coefficient, as the substitution $\mathbf k\to-\mathbf k$ shows. The two exponentials add to $2\cos(\mathbf q\cdot\mathbf r)$, which removes the factor $1/2$:

$$\delta n(\mathbf r)=-\Pi(q)V_0\cos(\mathbf q\cdot\mathbf r),$$

$$\Pi(q)=g\int\frac{d^2k}{(2\pi)^2}\,\frac{f(\mathbf k)-f(\mathbf k+\mathbf q)}{\varepsilon(\mathbf k+\mathbf q)-\varepsilon(\mathbf k)} .$$

With this sign $\Pi$ is positive, because an occupied state paired with an empty one has the lower energy. The response function defined by $\delta n=\chi V$ is $\chi=-\Pi$.

Pairs of equal energy need a word, since the commutator leaves their matrix elements undetermined. At a small nonzero temperature the equilibrium density matrix is the function $f(H)$, and its first-order change between two degenerate states is $f'(\varepsilon)V_0/2$. This is the finite limit of the expression for unequal energies, so the line of degenerate pairs has no weight in the integral.

At zero temperature the integral still converges. Take the $x$ axis along $\mathbf q$ and put $s=k_x+q/2$, so that the energy difference is $qs/m$. For $q<2k_F$ and small $s>0$, the range of $k_y$ on one side of the axis in which the occupations differ has length

$$\sqrt{k_F^2-(s-q/2)^2}-\sqrt{k_F^2-(s+q/2)^2}\simeq\frac{qs}{\sqrt{k_F^2-q^2/4}} .$$

The factor $s$ cancels the $1/s$ of the denominator. At $q=2k_F$ the length is proportional to $\sqrt s$, which leaves the integrable singularity $1/\sqrt s$.

**Reduction to one integral.** The two occupations can be integrated separately if the strip $|k_x+q/2|<\eta$ is first cut out. In the term with $f(\mathbf k+\mathbf q)$, substitute $\mathbf k\to-\mathbf k-\mathbf q$. This changes $k_x+q/2$ into its negative, so the strip is carried into itself. It changes $f(\mathbf k+\mathbf q)$ into $f(-\mathbf k)=f(\mathbf k)$ and reverses the sign of the energy difference. The minus sign in front of the term is thereby cancelled, and the two terms are equal. Letting $\eta\to0$ gives

$$\Pi(q)=2g\,\mathrm P\!\!\int\frac{d^2k}{(2\pi)^2}\,\frac{f(\mathbf k)}{\varepsilon(\mathbf k+\mathbf q)-\varepsilon(\mathbf k)} .$$

The principal value P, meaning the limit of a symmetric cut around the pole, has come out of the original convergent integral.

The denominator is

$$\frac{(\mathbf k+\mathbf q)^2-k^2}{2m}=\frac{2qk_x+q^2}{2m}=\frac{q}{m}\left(k_x+\frac q2\right).$$

It does not contain $k_y$, whose integral over the Fermi disc gives the chord $2\sqrt{k_F^2-k_x^2}$. With $k_x=k_Fx$ and $a=q/(2k_F)$,

$$\Pi(q)=\frac{2gm}{4\pi^2q}\,\mathrm P\!\!\int_{-k_F}^{k_F}\frac{2\sqrt{k_F^2-k_x^2}}{k_x+q/2}\,dk_x=\frac{gmk_F}{\pi^2q}\,I(a),$$

$$I(a)=\mathrm P\!\!\int_{-1}^{1}\frac{\sqrt{1-x^2}}{x+a}\,dx .$$

Division by $N_0=gm/(2\pi)$ yields

$$\frac{\Pi(q)}{N_0}=\frac{2k_F}{\pi q}I(a)=\frac{I(a)}{\pi a}.$$

**Evaluation.** Write $\sqrt{1-x^2}=(1-x^2)/\sqrt{1-x^2}$ and use the identity $1-x^2=(1-a^2)-(x+a)(x-a)$. Then

$$I(a)=(1-a^2)\,\mathrm P\!\!\int_{-1}^{1}\frac{dx}{(x+a)\sqrt{1-x^2}}-\int_{-1}^{1}\frac{x-a}{\sqrt{1-x^2}}\,dx .$$

In the last integral the odd part vanishes, and $\int_{-1}^1dx/\sqrt{1-x^2}=\pi$, so that integral with its minus sign equals $\pi a$. In the first, put $x=\cos\theta$:

$$I(a)=\pi a+(1-a^2)J(a),\qquad J(a)=\mathrm P\!\!\int_0^\pi\frac{d\theta}{a+\cos\theta}.$$

A smooth change of variable preserves the principal value. It turns a symmetric cut of half-width $\eta$ into one whose two sides differ by a relative amount of order $\eta$, and the logarithm of their ratio tends to zero.

Now put $t=\tan(\theta/2)$, so that $\cos\theta=(1-t^2)/(1+t^2)$ and $d\theta=2\,dt/(1+t^2)$. The factors $1+t^2$ cancel:

$$J(a)=\mathrm P\!\!\int_0^\infty\frac{2\,dt}{(1+a)-(1-a)t^2}.$$

For $a<1$ define $c^2=(1+a)/(1-a)$. Then

$$J(a)=\frac{2}{1-a}\,\mathrm P\!\!\int_0^\infty\frac{dt}{c^2-t^2}.$$

The part below the pole is mapped onto the part above it by $t=c^2/u$. Here $dt=-c^2du/u^2$ and $c^2-t^2=c^2(u^2-c^2)/u^2$, and the cut at $c-\eta$ goes to $c+\eta$ up to order $\eta^2$. Therefore

$$\int_0^{c-\eta}\frac{dt}{c^2-t^2}=\int_{c+\eta+O(\eta^2)}^\infty\frac{du}{u^2-c^2}.$$

The right-hand side is the negative of the part above the pole, apart from a remainder that vanishes with $\eta$. Hence $J(a)=0$ for $0<a<1$, and $I(a)=\pi a$.

For $a>1$ there is no pole, and the integral is an arctangent:

$$J(a)=\int_0^\infty\frac{2\,dt}{(a+1)+(a-1)t^2}=\frac{\pi}{\sqrt{a^2-1}} .$$

This gives $I(a)=\pi(a-\sqrt{a^2-1})$. At $a=1$ the integrand of $I$ is $(1-x)/\sqrt{1-x^2}$, whose integral is $\pi$. Dividing by $\pi a$ in each case,

$$\boxed{\;\Pi(q)=\begin{cases}N_0,&0<q\le2k_F,\\[4pt]N_0\left[1-\sqrt{1-(2k_F/q)^2}\,\right],&q>2k_F.\end{cases}}$$

**Why the response is flat.** In the rearranged form of $\Pi$, where every occupied state appears once, consider a thin ring of states of radius $k$. With $\varphi$ the angle between $\mathbf k$ and $\mathbf q$, the denominator is $(qk/m)(\cos\varphi+q/2k)$. The integral over the full circle is twice that over half of it, so the ring contributes

$$d\Pi=\frac{2g}{4\pi^2}\,k\,dk\,\frac{m}{qk}\,2J\!\left(\frac{q}{2k}\right)=\frac{gm}{\pi^2q}\,J\!\left(\frac q{2k}\right)dk .$$

If $k>q/2$, some states on the ring have partners $\mathbf k+\mathbf q$ of higher energy and others have partners of lower energy. Their contributions have opposite signs, and $J=0$ says that they cancel. If $k<q/2$, all partners lie higher and nothing cancels. For $k_F<q/2$ the rings add up to

$$\Pi=\frac{gm}{\pi q}\int_0^{k_F}\frac{2k\,dk}{\sqrt{q^2-4k^2}}=\frac{gm}{2\pi q}\left[q-\sqrt{q^2-4k_F^2}\,\right],$$

which is the boxed result again. When $k_F$ reaches $q/2$ the sum is $N_0$, and enlarging the disc further adds nothing. This assignment to rings belongs to the rearranged integral. In the original form, pairs with both states filled drop out, and the response comes from the regions where one state is filled and the other empty. These are two crescents for $q<2k_F$ and two whole discs for larger $q$.

**Limits and the cusp.** For $q<2k_F$ the linear response is local: $\delta n(\mathbf r)=-N_0V(\mathbf r)$. This is the Thomas–Fermi relation, in which the local Fermi energy is $E_F-V(\mathbf r)$ and the density is $N_0$ times it. In this gas the relation holds in linear response for every Fourier component up to $2k_F$, and not merely for slow variation.

Just above the edge let $q=2k_F(1+\delta)$. Since $1-(1+\delta)^{-2}\simeq2\delta$,

$$\frac{\Pi}{N_0}\simeq1-\sqrt{2\delta}=1-\sqrt{\frac{q-2k_F}{k_F}} .$$

The function is continuous, but its slope is zero from below and minus infinity from above. At $\delta=0.001$ and $0.004$, direct integration of the occupation difference gives drops of 0.0447 and 0.0892. Their ratio is close to 2, as a square root requires for a fourfold increase of $\delta$.

For $q\gg2k_F$, the expansion $1-\sqrt{1-u}\simeq u/2$ with $u=4k_F^2/q^2$ gives

$$\Pi\simeq\frac{2N_0k_F^2}{q^2}=\frac{4mn}{q^2},$$

where $N_0k_F^2=2mn$ was used. The degeneracy has disappeared at fixed density. Each electron responds as if it were alone and at rest, with energy denominator $q^2/(2m)$ for each of the two waves in the cosine.

Two numerical tests bear on the whole curve. Integration of the original occupation difference at seven wave numbers from $0.2k_F$ to $4k_F$ agrees with the formula to within $10^{-12}$ in $\Pi/N_0$. The second test avoids perturbation theory: the Bloch states of a cosine potential with amplitude $0.01E_F$ are computed by diagonalization and filled up to $E_F$. At $q=1.7k_F$ they give $\Pi/N_0=0.99999$ against 1, and at $q=2.2k_F$ they give 0.58342 against 0.58340. At $q=1.7k_F$ some occupied states have degenerate partners, and their strong mixing does not spoil the linear result. At $q=2.2k_F$ no occupied state has such a partner. At the cusp the linear result is less accurate: for $q=2k_F$ the same amplitude gives 0.973 instead of 1, and a quarter of that amplitude gives 0.987. The shortfall halves when the amplitude is divided by four, so it shrinks only as the square root of the amplitude.

**Temperature.** Let $T$ denote temperature as an energy, and let $\mu$ be the chemical potential. A Fermi function is a weighted sum of zero-temperature steps:

$$f(\varepsilon)=\int_\varepsilon^\infty w(\mu')\,d\mu',\qquad w(\mu')=\frac{1}{4T\cosh^2[(\mu-\mu')/2T]} .$$

Since $\Pi$ is linear in $f$, it is the same weighted sum of zero-temperature responses,

$$\Pi(q,T)=\int_0^\infty w(\mu')\,\Pi(q,0;\mu')\,d\mu' ,$$

with no contribution from $\mu'<0$, where the step contains no states. A direct sum over the $\mathbf k$ plane at $T=0.05E_F$ agrees with this for $q/k_F=1$, 2 and 2.5, to within $10^{-11}$ in $\Pi/N_0$.

Keep the density fixed, let $k_F$ and $E_F$ retain their zero-temperature values, and set $q=2k_F$. Steps with $\mu'<E_F$ now have $q$ above their own edge and lose $\sqrt{1-\mu'/E_F}$. The density is $n=N_0T\ln(1+e^{\mu/T})$, and equating it to $N_0E_F$ gives $\mu=T\ln(e^{E_F/T}-1)$. At low temperature this differs from $E_F$ by an exponentially small amount. With $u=(E_F-\mu')/T$,

$$1-\frac{\Pi(2k_F,T)}{N_0}\simeq c\sqrt{\frac{T}{E_F}},\qquad c=\int_0^\infty\frac{\sqrt u\,du}{4\cosh^2(u/2)} .$$

The weight is minus the derivative of $1/(e^u+1)$. Integrating by parts and expanding $1/(e^u+1)=\sum_{j\ge1}(-1)^{j+1}e^{-ju}$ gives

$$c=\frac12\int_0^\infty\frac{u^{-1/2}\,du}{e^u+1}=\frac{\sqrt\pi}{2}\sum_{j=1}^\infty\frac{(-1)^{j+1}}{\sqrt j}=0.536 .$$

The partial sums of the expansion lie between 0 and $e^{-u}$, which justifies integrating term by term. The square root makes the edge sensitive to temperature: a ratio $T/E_F$ of one percent already costs about five percent of the response there.

**A GaAs quantum well.** Take the rough typical values $m=0.067$, $g=2$, host dielectric constant $\kappa=12.9$, density $3\times10^{11}$ cm⁻² $=0.003$ nm⁻² and well width 10 nm. Then

$$k_F=\sqrt{2\pi n}=0.137\ \text{nm}^{-1},\qquad \frac{2\pi}{2k_F}=22.9\ \text{nm}.$$

The density of states is $m/\pi=0.0213$ per hartree per square bohr, or $2.80\times10^{10}$ meV⁻¹ cm⁻². The Fermi energy is $n/N_0=10.7$ meV.

A total potential of amplitude 0.1 meV, about one percent of $E_F$, produces a density wave of $2.80\times10^9$ cm⁻² at periods of 100, 50 and 25 nm alike. At 20 nm, $q/(2k_F)=1.144$, so

$$\frac{\Pi}{N_0}=1-\sqrt{1-\frac1{1.144^2}}=0.514,$$

and the wave falls to $1.44\times10^9$ cm⁻². At 10 nm it is $2.8\times10^8$ cm⁻², the tenfold reduction mentioned at the start.

If the potential is applied from outside, the electrons also screen it. For a thin layer, the potential of a density wave decays as $e^{-q|z|}$ away from the plane. The jump in its slope, $2q$ times its value in the plane, equals $4\pi\,\delta n/\kappa$. The potential energy in the plane is therefore $v(q)\,\delta n$ with $v=2\pi/(\kappa q)$. In the mean-field approximation,

$$V_{\rm tot}=V_{\rm ext}-v\Pi V_{\rm tot}\quad\Rightarrow\quad V_{\rm tot}=\frac{V_{\rm ext}}{1+v\Pi} .$$

With $2\pi N_0/\kappa=0.196$ nm⁻¹, the denominator is 4.12 at 100 nm, 1.78 at 25 nm and 1.03 at 10 nm. Below $2k_F$ its decrease comes from the Coulomb factor $1/q$ alone; above, the fall of $\Pi$ is added.

Real wells depart from these assumptions by amounts that can be sized at $q=2k_F$. At fixed density, $\Pi/N_0$ falls from 1 to 0.95 at 1 K, 0.90 at 4.2 K and 0.57 at 77 K, so the sharp cusp is a low-temperature feature. At 77 K the gas is only partly degenerate: even the long-wavelength response has fallen to $1-e^{-E_F/T}=0.80$, so the plateau itself is gone. A mobility of $10^6$ cm²/Vs, optimistic for so narrow a well, gives a transport time of 38 ps. If the lifetime of a momentum state is ten times shorter, an assumed ratio, the levels have a half-width $\hbar/(2\tau)$ of 0.086 meV, where $\tau$ is that shorter lifetime. This equals the thermal energy at 1 K, which suggests a rounding of similar size. The finite thickness, estimated with infinite-well states, multiplies $v$ by 0.61 and lowers $1+v\Pi$ from about 1.7 to 1.4.

Exchange between electrons is also missing from the mean field. The Hubbard estimate replaces $v$ by $v(1-G)$, with $G=q/(2\sqrt{q^2+k_F^2})=0.447$, and raises the thin-layer response to an outside potential by 23 percent. The local-density form of exchange would give 36 percent, so the figure shows only the rough size of the effect; correlation is still left out. The second subband lies 168 meV above the first in the infinite-well estimate, far more than $E_F$. A rough non-parabolicity estimate, with relative mass increase $2\alpha E$ and $\alpha=(1-m)^2/E_g$ for a gap $E_g$ of 1.5 eV, raises the mass by about 8 percent at the Fermi level. Here $E$ is counted from the bulk band edge, so it includes the confinement energy of 56 meV as well as $E_F$. The density of states rises by a similar fraction, and the flatness proved here for a parabolic band is then no longer exact: in this isotropic model $\Pi$ rises above the density of states at the Fermi level roughly as $q^2$, by about 0.7 percent at $2k_F$. Infinite walls exaggerate the confinement. With barriers of 240 meV and a barrier mass of 0.092, typical of AlGaAs, the confinement energy is about 30 meV and the second subband lies about 90 meV above the first. The rule $2\alpha E$ then gives about 5 percent, and the part of the wave function inside the heavier barriers, taken alone, gives about 1 percent. The two do not simply add: solving the well with energy-dependent masses gives about 5 percent for both together. The thickness factor is about 0.53. Both estimates of non-parabolicity treat the band as isotropic; the anisotropy of the real GaAs conduction band can add a few percent more to the in-plane mass. The numerical output lists the values for infinite walls.

## Computed values

```
Checks (q in units of kF)
largest error, direct k integral: 4.1e-13
largest ring integral for k > q/2: 3.1e-15
q=0.5: Pi/N0 Bloch 1.00000, formula 1.00000
q=1.0: Pi/N0 Bloch 1.00000, formula 1.00000
q=1.7: Pi/N0 Bloch 0.99999, formula 1.00000
q=2.2: Pi/N0 Bloch 0.58342, formula 0.58340
q=3.0: Pi/N0 Bloch 0.25464, formula 0.25464
drop at q=2kF*1.001: 0.04469; at 1.004: 0.08918
largest error, thermal formula: 2.3e-12
GaAs well, rough typical inputs
band mass 0.067 m_e, kappa 12.9, g 2
density 3.0e+11 cm^-2, width 10 nm
kF = 0.1373 nm^-1, 2kF = 0.2746 nm^-1
period at the cusp pi/kF = 22.88 nm
Fermi energy = 10.72 meV
N0 = 2.799e+10 per meV per cm^2
N0 = 0.02133 per hartree per bohr^2
screening wave number = 0.1963 nm^-1
total potential amplitude = 0.1 meV
its ratio to the Fermi energy = 0.0093
period nm | q/2kF | Pi/N0 | density wave cm^-2 | dielectric fn
100.0 | 0.2288 | 1.0000 | 2.799e+09 | 4.124
 50.0 | 0.4576 | 1.0000 | 2.799e+09 | 2.562
 25.0 | 0.9153 | 1.0000 | 2.799e+09 | 1.781
 22.5 | 1.0170 | 0.8180 | 2.289e+09 | 1.575
 20.0 | 1.1441 | 0.5141 | 1.439e+09 | 1.321
 10.0 | 2.2882 | 0.1005 | 2.814e+08 | 1.031
Neglected effects
thermal cusp coefficient c = 0.5361
T=1.0 K: kT=0.086 meV, Pi(2kF)/N0=0.9519
T=4.2 K: kT=0.362 meV, Pi(2kF)/N0=0.9015
T=77.0 K: kT=6.635 meV, Pi(2kF)/N0=0.5732
mobility 1e+06 cm2/Vs: tau = 38.1 ps
level broadening (lifetime tau/10) = 0.086 meV
thickness factor of v at 2kF = 0.612
dielectric fn at 2kF: thin 1.715, thick 1.437
Hubbard factor G(2kF) = 0.447
thin-layer response to outside potential: times 1.229
infinite well: E1 = 56.1 meV, E2-E1 = 168.4 meV
rough gap 1.5 eV: non-parabolicity = 0.580 per eV
mass rise at E1+EF = 7.8 percent
```
